# Pressure Scaling of Diffusion-Limited First-Order Infiltration: test program

```python
"""
Result under test: first-order infiltration of a deep pore at fixed mouth
composition scales as P^(1/2) for bulk diffusion and as P for Knudsen diffusion.
P total pressure (Torr), d pore diameter (cm), L pore depth (cm),
k first-order wall constant (cm/s), D diffusivity (cm^2/s),
phi = L*sqrt(4k/(d D)) Thiele modulus, beta = D/D_bulk,
uptake = precursor consumed per pore cross-section (mol/cm^2/s).
The reference side solves the pore balance by finite volumes.
"""
import numpy as np
from scipy.constants import R, torr
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Round model inputs in the rough regime of fibre-preform infiltration
T = 1300.0                 # K
MOLAR_MASS = 0.100         # kg/mol
MOLE_FRACTION = 0.02
K_WALL = 0.20              # cm/s
BULK_PRODUCT = 2000.0      # D_bulk * P, cm^2 Torr/s
SOLID_VOLUME = 12.0        # cm^3 solid per mol precursor
POROSITY = 0.30
FILM = 0.10                # external gas film thickness, cm
EXTRA_MOLES = 2.0          # net gas molecules gained per precursor consumed
VISCOSITY = 4e-5           # Pa s
MEAN_SPEED = 100 * np.sqrt(8 * R * T / (np.pi * MOLAR_MASS))  # cm/s


def total_concentration(P):
    return P * torr / (R * T) * 1e-6


def diffusivities(P, d, mode="both"):
    bulk = BULK_PRODUCT / P
    knudsen = d * MEAN_SPEED / 3
    if mode == "bulk":
        return bulk, knudsen, bulk
    if mode == "knudsen":
        return bulk, knudsen, knudsen
    return bulk, knudsen, 1 / (1 / bulk + 1 / knudsen)


def solve_pore(P, d, L, k=K_WALL, film=0.0, extra=0.0, mode="both", n=2000):
    """Return uptake and closed-end concentration from finite volumes."""
    h = L / n
    bulk, _, D = diffusivities(P, d, mode)
    ctot = total_concentration(P)
    c0 = MOLE_FRACTION * ctot
    face_D = np.full(n, D)           # mouth face, then interior faces
    for _ in range(25 if extra else 1):
        g = face_D / h
        g[0] = 1 / (h / (2 * face_D[0]) + POROSITY * film / bulk)
        right = np.append(g[1:], 0.0)
        band = np.zeros((3, n))
        band[0, 1:] = -g[1:]
        band[1] = g + right + 4 * k * h / d
        band[2, :-1] = -g[1:]
        source = np.zeros(n)
        source[0] = g[0] * c0
        c = solve_banded((1, 1), band, source)
        if extra:
            y_face = np.append(c0, (c[1:] + c[:-1]) / 2) / ctot
            face_D = D / (1 + (D / bulk) * extra * y_face)
    return np.sum(4 * k / d * c) * h, c[-1]


def thiele(P, d, L, k=K_WALL):
    """Closed formulas: phi, beta, uptake, closed-end concentration."""
    bulk, _, D = diffusivities(P, d)
    phi = L * np.sqrt(4 * k / (d * D))
    c0 = MOLE_FRACTION * total_concentration(P)
    return phi, D / bulk, c0 * D / L * phi * np.tanh(phi), c0 / np.cosh(phi)


def exponent_formula(P, d, L, m=0.0, k=K_WALL):
    phi, beta, _, _ = thiele(P, d, L, k)
    S = 2 * phi / np.sinh(2 * phi)
    return 1 + (m - beta) / 2 + (m + beta) / 2 * S


def deep_exponent_formula(P, d, L):
    phi, beta, _, _ = thiele(P, d, L)
    return 1 - beta / 2 * phi * np.tanh(phi)


def numerical_exponents(P, d, L, m=0.0):
    f = 1.01
    high = solve_pore(P * f, d, L, k=K_WALL * f**m)
    low = solve_pore(P / f, d, L, k=K_WALL * f**(-m))
    return [np.log(a / b) / (2 * np.log(f)) for a, b in zip(high, low)]


# Kinetic velocity-memory average in a cylinder, with d = speed = 1
nodes, weights = np.polynomial.legendre.leggauss(240)
angle = (nodes + 1) * np.pi / 4
a_weight = weights * np.pi / 4
chord_angle = nodes * np.pi / 2
c_weight = weights * np.pi / 2


def kinetic_diffusivity(free_path):
    w = np.cos(angle)[:, None]
    chord = np.cos(chord_angle)[None, :]
    inner = chord + w * free_path * np.expm1(-chord / (w * free_path))
    disc_average = 4 / np.pi * (inner * chord / 2) @ c_weight
    return free_path * np.sum(
        a_weight * np.cos(angle) * np.sin(angle)**2 * disc_average)


assert abs(3 * kinetic_diffusivity(1e4) - 1) < 2e-3
assert abs(3 * kinetic_diffusivity(1e-3) / 1e-3 - 1) < 2e-3
paths = np.geomspace(0.01, 100, 61)
exact_D = np.array([kinetic_diffusivity(x) for x in paths])
interpolated_D = paths / (3 * (1 + paths))
interpolation_error = np.max(np.abs(interpolated_D / exact_D - 1))
assert interpolation_error < 0.12     # approximate interpolation, not identity

WIDE = (0.01, 2.0)
FINE = (1e-4, 0.1)
cases = [("wide", WIDE, (100.0, 400.0)), ("fine", FINE, (5.0, 20.0))]

print(f"T {T:.0f} K; molar mass {1000*MOLAR_MASS:.0f} g/mol; "
      f"mole fraction {MOLE_FRACTION:.2f}")
print(f"k {K_WALL:.2f} cm/s; D_bulk*P {BULK_PRODUCT:.0f} cm^2 Torr/s")
print(f"solid volume {SOLID_VOLUME:.1f} cm^3/mol; "
      f"mean speed {MEAN_SPEED/100:.1f} m/s")
print(f"porosity {POROSITY:.2f}; film {10*FILM:.1f} mm; "
      f"extra gas moles {EXTRA_MOLES:.0f}; viscosity {VISCOSITY:.1e} Pa s")
print(f"largest diffusivity interpolation error {100*interpolation_error:.2f} %")
print(f"wall reaction probability 4k/v {4*K_WALL/MEAN_SPEED:.2e}")

for name, (d, L), pressures in cases:
    print(f"{name} pore: diameter {1e4*d:.0f} um, depth {10*L:.0f} mm, "
          f"D_K {diffusivities(1, d)[1]:.3f} cm^2/s, "
          f"D_b=D_K at {BULK_PRODUCT/diffusivities(1, d)[1]:.1f} Torr")
    uptakes, deep, film_uptakes = [], [], []
    for P in pressures:
        bulk, knudsen, D = diffusivities(P, d)
        phi, beta, u_formula, end_formula = thiele(P, d, L)
        u, end = solve_pore(P, d, L)
        assert abs(u / u_formula - 1) < 1e-4
        assert abs(end / end_formula - 1) < 1e-3
        assert phi > 3
        n, n_deep = numerical_exponents(P, d, L)
        assert abs(n - exponent_formula(P, d, L)) < 1e-3
        assert abs(n_deep - deep_exponent_formula(P, d, L)) < 3e-3
        c0 = MOLE_FRACTION * total_concentration(P)
        # deposition flux in mol/cm^2/s to growth in micrometres per hour
        to_um_h = SOLID_VOLUME * 1e4 * 3600
        growth = K_WALL * c0 * to_um_h
        end_growth = K_WALL * end * to_um_h
        uptakes.append(u)
        deep.append(end)

        u_film, _ = solve_pore(P, d, L, film=FILM)
        film_load = POROSITY * FILM / bulk * u_formula / c0
        assert abs(u_film / (u_formula / (1 + film_load)) - 1) < 1e-4
        film_uptakes.append(u_film)
        u_flow, _ = solve_pore(P, d, L, extra=EXTRA_MOLES)
        flow_loss = 1 - u_flow / u
        estimate = beta * EXTRA_MOLES * MOLE_FRACTION / 3
        assert abs(flow_loss / estimate - 1) < 0.06  # first-order estimate
        closing_hours = 1e4 * d / (2 * growth)
        relaxation = L**2 / D
        assert relaxation < 1e-3 * closing_hours * 3600
        print(f" {P:.0f} Torr: D_b {bulk:.2f}, D {D:.3f} cm^2/s; "
              f"beta {beta:.4f}; phi {phi:.3f}")
        print(f"  mouth conc {1e9*c0:.3f} nmol/cm^3; "
              f"uptake {1e6*u:.4f} umol/cm^2/s; depth L/phi {10*L/phi:.3f} mm")
        print(f"  exponent: uptake {n:.4f}, closed end {n_deep:.3f}")
        print(f"  growth: mouth {growth:.3f}, closed end {end_growth:.3g} um/h")
        print(f"  film lowers uptake {100*(1-u_film/u):.2f} %; "
              f"product flow lowers it {100*flow_loss:.3f} %")
        print(f"  mouth closes in {closing_hours:.2f} h; "
              f"diffusion time {relaxation:.3g} s; "
              f"radial variation {100*K_WALL*d/(4*D):.1e} %")
        if name == "wide":
            # Poiseuille drop from the integrated outward product flux, in SI
            integrated_flux = (D * 1e-4) * (c0 - end) * 1e6
            velocity_integral = EXTRA_MOLES * integrated_flux * R * T / (P * torr)
            pressure_rise = 32 * VISCOSITY * velocity_integral / (d * 0.01)**2
            assert pressure_rise < 0.01 * P * torr
            print(f"  viscous pressure rise {100*pressure_rise/(P*torr):.4f} %")
    ratio = uptakes[1] / uptakes[0]
    film_ratio = film_uptakes[1] / film_uptakes[0]
    target = 2 if name == "wide" else 4
    assert abs(ratio / target - 1) < 0.06    # real pores retain mixed diffusion
    print(f" pressure x{pressures[1]/pressures[0]:.0f}: uptake x{ratio:.4f}, "
          f"closed end x{deep[1]/deep[0]:.4f}, uptake with film x{film_ratio:.4f}")

# Pure mechanisms, solved without using the hyperbolic uptake formula
pure_bulk = (solve_pore(400, *WIDE, mode="bulk")[0]
             / solve_pore(100, *WIDE, mode="bulk")[0])
pure_knudsen = (solve_pore(20, *FINE, mode="knudsen")[0]
                / solve_pore(5, *FINE, mode="knudsen")[0])
assert abs(pure_bulk - 2) < 4e-3       # finite Thiele modulus
assert abs(pure_knudsen - 4) < 1e-8
print(f"pure mechanisms, pressure x4: bulk x{pure_bulk:.4f}, "
      f"Knudsen x{pure_knudsen:.4f}")

# A short bulk-diffusion pore is reaction-limited and remains nearly linear
short = (WIDE[0], 0.1)
short_n = numerical_exponents(100, *short)[0]
assert abs(short_n - exponent_formula(100, *short)) < 1e-3
assert short_n > 0.97
print(f"short wide pore: depth {10*short[1]:.0f} mm, 100 Torr, "
      f"phi {thiele(100, *short)[0]:.3f}, exponent {short_n:.4f}")

# Pressure-dependent wall constant, including a case with finite phi
m = 0.5
for length in (WIDE[1], 0.5):
    measured = numerical_exponents(100, WIDE[0], length, m=m)[0]
    assert abs(measured - exponent_formula(100, WIDE[0], length, m=m)) < 1e-3
changed_n = numerical_exponents(100, *WIDE, m=m)[0]
print(f"if k varies as P^{m:.1f}: wide-pore exponent at 100 Torr "
      f"{changed_n:.4f}")

# Pressure of greatest closed-end growth
best_formula = brentq(lambda P: deep_exponent_formula(P, *WIDE), 5, 200)
search = minimize_scalar(
    lambda logP: -np.log(solve_pore(np.exp(logP), *WIDE)[1]),
    bounds=(np.log(5), np.log(200)), method="bounded",
    options={"xatol": 1e-5})
best_numeric = np.exp(search.x)
assert abs(best_numeric / best_formula - 1) < 0.01
best_growth = (K_WALL * solve_pore(best_numeric, *WIDE)[1]
               * SOLID_VOLUME * 1e4 * 3600)
best_phi, best_beta, _, _ = thiele(best_numeric, *WIDE)
print(f"wide pore, best closed-end pressure {best_numeric:.2f} Torr: "
      f"growth {best_growth:.4f} um/h, phi {best_phi:.3f}, beta {best_beta:.3f}")
print("PASS")
```

Printed output:

```
T 1300 K; molar mass 100 g/mol; mole fraction 0.02
k 0.20 cm/s; D_bulk*P 2000 cm^2 Torr/s
solid volume 12.0 cm^3/mol; mean speed 524.6 m/s
porosity 0.30; film 1.0 mm; extra gas moles 2; viscosity 4.0e-05 Pa s
largest diffusivity interpolation error 4.86 %
wall reaction probability 4k/v 1.52e-05
wide pore: diameter 100 um, depth 20 mm, D_K 174.879 cm^2/s, D_b=D_K at 11.4 Torr
 100 Torr: D_b 20.00, D 17.947 cm^2/s; beta 0.8974; phi 4.223
  mouth conc 24.669 nmol/cm^3; uptake 0.9344 umol/cm^2/s; depth L/phi 4.736 mm
  exponent: uptake 0.5529, closed end -0.894
  growth: mouth 2.131, closed end 0.0625 um/h
  film lowers uptake 5.38 %; product flow lowers it 1.171 %
  mouth closes in 23.46 h; diffusion time 0.223 s; radial variation 2.8e-03 %
  viscous pressure rise 0.0669 %
 400 Torr: D_b 5.00, D 4.861 cm^2/s; beta 0.9722; phi 8.114
  mouth conc 98.677 nmol/cm^3; uptake 1.9459 umol/cm^2/s; depth L/phi 2.465 mm
  exponent: uptake 0.5139, closed end -2.944
  growth: mouth 8.526, closed end 0.00511 um/h
  film lowers uptake 10.58 %; product flow lowers it 1.268 %
  mouth closes in 5.86 h; diffusion time 0.823 s; radial variation 1.0e-02 %
  viscous pressure rise 0.0047 %
 pressure x4: uptake x2.0826, closed end x0.0817, uptake with film x1.9681
fine pore: diameter 1 um, depth 1 mm, D_K 1.749 cm^2/s, D_b=D_K at 1143.6 Torr
 5 Torr: D_b 400.00, D 1.741 cm^2/s; beta 0.0044; phi 6.778
  mouth conc 1.233 nmol/cm^3; uptake 0.1456 umol/cm^2/s; depth L/phi 0.148 mm
  exponent: uptake 0.9978, closed end 0.985
  growth: mouth 0.107, closed end 0.000243 um/h
  film lowers uptake 0.88 %; product flow lowers it 0.006 %
  mouth closes in 4.69 h; diffusion time 0.00574 s; radial variation 2.9e-04 %
 20 Torr: D_b 100.00, D 1.719 cm^2/s; beta 0.0172; phi 6.822
  mouth conc 4.934 nmol/cm^3; uptake 0.5785 umol/cm^2/s; depth L/phi 0.147 mm
  exponent: uptake 0.9914, closed end 0.941
  growth: mouth 0.426, closed end 0.000928 um/h
  film lowers uptake 3.40 %; product flow lowers it 0.023 %
  mouth closes in 1.17 h; diffusion time 0.00582 s; radial variation 2.9e-04 %
 pressure x4: uptake x3.9741, closed end x3.8274, uptake with film x3.8731
pure mechanisms, pressure x4: bulk x2.0013, Knudsen x4.0000
short wide pore: depth 1 mm, 100 Torr, phi 0.211, exponent 0.9869
if k varies as P^0.5: wide-pore exponent at 100 Torr 0.8039
wide pore, best closed-end pressure 34.02 Torr: growth 0.0973 um/h, phi 2.697, beta 0.748
PASS
```
